**Clean gap and net charge for a proton at a bridging oxygen**

The program tests whether a proton bound to a bridging oxygen can leave the oxide gap free of deep levels and still carry charge \(+e\). Here `e_H` is the hydrogen orbital energy, `t` its coupling to oxygen, `e_p` and `w` the centre and hopping of the lone-pair band, `W` the oxygen shift caused by the proton, and `E_c` and `E_F` the conduction edge and Fermi level. It asserts the level-count rule against direct diagonalization of 300 random matrices, and the threshold coupling against a ring of 100 oxygens. Hartree–Fock calculations assert that the proton binds to disiloxane, that the orbital gap stays wide, and that stretching the O–H bond narrows it. The flat-band formula is asserted against a finite-difference Poisson solution at two silicon charges. The output shows a clean gap with charge \(+e\) at `t` = 8 eV, and a flat-band shift of about −83 mV for \(2\times10^{12}\) protons per cm². It also sizes the Coulomb-bound level, the potential of a single proton (with SiO₂ filling all the space above the silicon, so without the HfO₂ and gate, which would lower it), the oxide field and the barrier needed to hold the proton in place.

## Numerical verification

```python
"""
Result under test: a proton bound to a bridging oxygen can leave no deep level
in the oxide gap and still carry net charge +e, which shifts the flat-band voltage.

Level count: a host matrix h gains one hydrogen orbital (energy e_H, coupling v).
  s(E) = e_H + v.G(E).v - E,  G(E) = (E - h)^-1
  levels below E rise by one if s(E) < 0, otherwise by zero.
  Net charge in units of e: Q = 1 - 2 * (added levels below the Fermi level).
Lone-pair band: centre e_p, hopping w; O-H coupling t; proton-induced O shift W.
  The antibonding level clears the conduction edge E_c if
  t^2 > (E_c - e_H) * (sqrt((E_c - e_p)^2 - 4 w^2) - W).
Sheet of N protons per area at distance d from silicon in the interlayer:
  dV_FB = -(e N / eps0) * ((t_il - d)/k_il + t_hk/k_hk).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from pyscf import gto, scf

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
q, eps0 = sc.e, sc.epsilon_0

# ---------- 1. Level-count theorem against direct diagonalization ----------
rng = np.random.default_rng(4)
outcomes, window_outcomes = set(), set()
for trial in range(300):
    a = rng.normal(size=(12, 12))
    host = (a + a.T) / 2
    v = rng.normal(size=12)
    e_h = rng.normal() * 2
    full = np.block([[host, v[:, None]], [v[None, :], np.array([[e_h]])]])
    host_levels, full_levels = np.linalg.eigvalsh(host), np.linalg.eigvalsh(full)

    def s_function(energy):
        return e_h + v @ np.linalg.solve(energy * np.eye(12) - host, v) - energy

    low, high = host_levels[5], host_levels[6]
    e1, e2 = low + 0.2 * (high - low), low + 0.8 * (high - low)
    added = np.sum(full_levels < e1) - np.sum(host_levels < e1)
    assert added == int(s_function(e1) < 0)
    in_window = np.sum((full_levels > e1) & (full_levels < e2))
    assert in_window == int(s_function(e1) > 0) - int(s_function(e2) > 0)
    outcomes.add(int(added))
    window_outcomes.add(int(in_window))
assert outcomes == {0, 1} and window_outcomes == {0, 1}

# ---------- 2. Lone-pair band plus hydrogen orbital ----------
e_p, w, e_H, E_c, E_F = -0.5, 0.25, 4.0, 9.0, 5.0     # eV, valence top at zero
sites = 100


def ring_with_hydrogen(t, W=0.0):
    m = np.zeros((sites + 1, sites + 1))
    for i in range(sites):
        m[i, i] = e_p
        j = (i + 1) % sites
        m[i, j] = m[j, i] = w
    m[0, 0] += W
    m[sites, sites] = e_H
    m[0, sites] = m[sites, 0] = t
    return np.linalg.eigh(m)


def threshold(W):
    return np.sqrt((E_c - e_H) * (np.sqrt((E_c - e_p)**2 - 4 * w**2) - W))


W_shift = -2.0
thresholds = {}
for W in (0.0, W_shift):
    numeric = brentq(lambda t: ring_with_hydrogen(t, W)[0][-1] - E_c, 1.0, 15.0)
    assert abs(numeric - threshold(W)) < 1e-6
    thresholds[W] = numeric

cases = []
for t in (8.0, 4.0, 1.0):
    levels, states = ring_with_hydrogen(t)
    filled = levels < E_F
    net_charge = 2 * sites + 1 - 2 * int(filled.sum())
    h_charge = 1 - 2 * np.sum(states[-1, filled]**2)
    gap_levels = int(np.sum((levels > 1e-6) & (levels < E_c)))
    cases.append((t, levels[0], levels[-1], gap_levels, net_charge, h_charge))
assert [c[3] for c in cases] == [0, 1, 1]
assert [c[4] for c in cases] == [1, 1, -1]
assert 0 < cases[0][5] < 0.9
shifted_top = ring_with_hydrogen(8.0, W_shift)[0][-1]
assert shifted_top > E_c


# ---------- 3. Hartree-Fock molecules ----------
def disiloxane(d_sio, angle_deg, d_oh=None):
    half = np.radians(angle_deg) / 2
    atoms = [("O", (0.0, 0.0, 0.0))]
    for sign in (1, -1):
        u = np.array([sign * np.sin(half), 0.0, -np.cos(half)])
        e1 = np.array([0.0, 1.0, 0.0])
        e2 = sign * np.cross(u, e1)
        si = d_sio * u
        atoms.append(("Si", tuple(si)))
        for phi in np.radians([90, 210, 330]):
            side = np.cos(phi) * e1 + np.sin(phi) * e2
            atoms.append(("H", tuple(si + 1.48 * (u / 3 + np.sqrt(8) / 3 * side))))
    if d_oh is not None:
        atoms.append(("H", (0.0, 0.0, d_oh)))
    return atoms


def run_hf(atoms, charge=0, spin=0):
    mol = gto.M(atom=atoms, basis="6-31g*", charge=charge, spin=spin,
                unit="Angstrom", verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.max_cycle = 100
    mf.kernel()
    if not mf.converged:
        density = mf.make_rdm1()
        mf = mf.newton()
        mf.kernel(density)
    assert mf.converged
    return mf


def frontier(mf):
    n = mf.mol.nelectron // 2
    return mf.mo_energy[n - 1] * HARTREE_EV, mf.mo_energy[n] * HARTREE_EV


def charge_from_far_potential(mf, radius=15.0):
    """Mean potential on a sphere (bohr) times its radius, in units of e."""
    mol, density = mf.mol, mf.make_rdm1()
    cosines, weights = np.polynomial.legendre.leggauss(8)
    mean = 0.0
    for c, wt in zip(cosines, weights):
        for phi in 2 * np.pi * np.arange(16) / 16:
            sine = np.sqrt(1 - c * c)
            point = radius * np.array([sine * np.cos(phi), sine * np.sin(phi), c])
            dist = np.linalg.norm(mol.atom_coords() - point, axis=1)
            with mol.with_rinv_origin(point):
                electronic = np.sum(density * mol.intor("int1e_rinv"))
            mean += wt / 2 / 16 * (np.sum(mol.atom_charges() / dist) - electronic)
    return mean * radius


neutral = run_hf(disiloxane(1.64, 144))
oh_grid = np.array([0.90, 0.98, 1.06])
scan = [run_hf(disiloxane(1.64, 144, r), charge=1) for r in oh_grid]
parabola = np.polyfit(oh_grid, [m.e_tot for m in scan], 2)
oh_best = -parabola[1] / (2 * parabola[0])
assert parabola[0] > 0 and oh_grid[0] < oh_best < oh_grid[-1]
protonated = scan[1]
opened = run_hf(disiloxane(1.80, 130, 0.98), charge=1)
stretched = run_hf(disiloxane(1.64, 144, 2.50), charge=1)
binding = (neutral.e_tot - protonated.e_tot) * HARTREE_EV
frame_gain = (protonated.e_tot - opened.e_tot) * HARTREE_EV
assert binding > 0 and frame_gain > 0
gap = {name: frontier(m)[1] - frontier(m)[0] for name, m in
       (("neutral", neutral), ("protonated", protonated),
        ("opened", opened), ("stretched", stretched))}
assert min(gap["protonated"], gap["opened"]) > 0.75 * gap["neutral"]
assert gap["stretched"] < gap["protonated"] - 2.0
far_neutral = charge_from_far_potential(neutral)
far_protonated = charge_from_far_potential(protonated)
assert abs(far_neutral) < 1e-3 and abs(far_protonated - 1) < 1e-3
mulliken_h = protonated.mulliken_pop(verbose=0)[1][-1]
assert 0.1 < mulliken_h < 0.9

b = 1.48 / np.sqrt(3)
silane_atoms = [("Si", (0, 0, 0)), ("H", (b, b, b)), ("H", (b, -b, -b)),
                ("H", (-b, b, -b)), ("H", (-b, -b, b))]
silane = run_hf(silane_atoms)
silyl = run_hf(silane_atoms[:-1], spin=1)
silane_homo, silane_lumo = frontier(silane)
dangling = silyl.mo_energy[0][silyl.mol.nelec[0] - 1] * HARTREE_EV
assert silane_homo + 1 < dangling < silane_lumo - 1

# ---------- 4. Flat-band shift of the gate stack ----------
t_il, t_hk, d = 0.8e-9, 2.0e-9, 0.3e-9
k_il, k_hk, k_si = 3.9, 20.0, 11.7
N = 2e12 * 1e4
sheet = q * N
term_il = -sheet / eps0 * (t_il - d) / k_il
term_hk = -sheet / eps0 * t_hk / k_hk
shift = term_il + term_hk

step = 0.01e-9
cells = round((t_il + t_hk) / step)
centres = (np.arange(cells) + 0.5) * step
permittivity = eps0 * np.where(centres < t_il, k_il, k_hk)


def displacement_at_silicon(gate_voltage, sigma):
    c = permittivity / step
    matrix = np.diag(c[:-1] + c[1:]) - np.diag(c[1:-1], 1) - np.diag(c[1:-1], -1)
    source = np.zeros(cells - 1)
    source[round(d / step) - 1] = sigma
    source[-1] += c[-1] * gate_voltage
    return -c[0] * np.linalg.solve(matrix, source)[0]


def gate_voltage_for(silicon_charge, sigma):
    at0 = displacement_at_silicon(0.0, sigma)
    at1 = displacement_at_silicon(1.0, sigma)
    return (silicon_charge - at0) / (at1 - at0)


poisson_shifts = [gate_voltage_for(Q, sheet) - gate_voltage_for(Q, 0.0)
                  for Q in (0.0, -3 * sheet)]
assert np.allclose(poisson_shifts, shift, rtol=1e-6, atol=0)

# ---------- 5. Sizes of neglected effects ----------
mass_ratio, k_optical, offset = 0.5, 2.1, 3.1
rydberg = sc.physical_constants["Rydberg constant times hc in eV"][0]


def shallow_depth(k):
    return rydberg * mass_ratio / k**2


for k in (k_il, k_optical):
    bohr = sc.physical_constants["Bohr radius"][0] * k / mass_ratio
    n, h = 3000, 15 * bohr / 3001
    r = h * np.arange(1, n + 1)
    kinetic = sc.hbar**2 / (2 * mass_ratio * sc.m_e * h**2) / q
    diagonal = 2 * kinetic - q / (4 * np.pi * eps0 * k * r)
    ground = eigh_tridiagonal(diagonal, -kinetic * np.ones(n - 1), select="i",
                              select_range=(0, 0), eigvals_only=True)[0]
    assert abs(-ground / shallow_depth(k) - 1) < 1e-3
assert shallow_depth(k_optical) < offset


def potential_silicon(rho, z):        # silicon fills z < 0, proton at z = d
    return q / (2 * np.pi * eps0 * (k_il + k_si) * np.hypot(rho, z - d))


def potential_oxide(rho, z):
    image = (k_il - k_si) / (k_il + k_si)
    return q / (4 * np.pi * eps0 * k_il) * (1 / np.hypot(rho, z - d)
                                            + image / np.hypot(rho, z + d))


for rho in (0.0, 0.2e-9, 1e-9):
    dz = 1e-13
    assert np.isclose(potential_silicon(rho, 0), potential_oxide(rho, 0))
    slope_si = (potential_silicon(rho, dz) - potential_silicon(rho, -dz)) / (2 * dz)
    slope_ox = (potential_oxide(rho, dz) - potential_oxide(rho, -dz)) / (2 * dz)
    assert np.isclose(k_si * slope_si, k_il * slope_ox, rtol=1e-4)

field_il = sheet / (eps0 * k_il) * 1e-8
field_hk = sheet / (eps0 * k_hk) * 1e-8
attempt, hold_time = 1e13, 1000.0
barrier = {T: sc.k * T / q * np.log(attempt * hold_time) for T in (300, 398)}

# ---------- Output ----------
print("LEVEL MODEL (round parameters; energies from oxide valence top)")
print(f"lone-pair centre e_p {e_p} eV, hopping w {w} eV, H level e_H {e_H} eV")
print(f"conduction edge E_c {E_c} eV, Fermi level E_F {E_F} eV")
print(f"threshold coupling, W = 0: {thresholds[0.0]:.3f} eV")
print(f"threshold coupling, W = {W_shift} eV: {thresholds[W_shift]:.3f} eV")
for t, bottom, top, count, charge, hc in cases:
    print(f"t = {t} eV: lowest level {bottom:.3f} eV, highest {top:.3f} eV")
    print(f"   levels in gap {count}, net charge {charge:+d} e, H-site charge {hc:+.3f} e")
print(f"t = 8.0 eV with W = {W_shift} eV: highest level {shifted_top:.3f} eV")
print("HARTREE-FOCK/6-31G* MOLECULES")
print("frame A: Si-O 1.64 angstrom, Si-O-Si 144 deg; frame B: 1.80, 130")
print(f"O-H distance of lowest energy, frame A: {oh_best:.3f} angstrom")
print(f"proton binding energy, frame A, O-H 0.98 angstrom: {binding:.2f} eV")
print(f"energy gained from frame A to frame B: {frame_gain:.2f} eV")
for label, m in (("neutral, frame A", neutral), ("protonated, frame A", protonated),
                 ("protonated, frame B", opened), ("O-H 2.50 angstrom, A", stretched)):
    homo, lumo = frontier(m)
    print(f"{label}: HOMO {homo:.2f}, LUMO {lumo:.2f}, gap {lumo - homo:.2f} eV")
print(f"far-field charge: neutral {abs(far_neutral):.4f} e, protonated {far_protonated:.4f} e")
print(f"Mulliken charge on the added H: {mulliken_h:.3f} e")
print(f"SiH4: HOMO {silane_homo:.2f} eV, LUMO {silane_lumo:.2f} eV")
print(f"SiH3 singly filled level: {dangling:.2f} eV")
print("GATE STACK (rough typical parameters)")
print(f"SiO2 {t_il*1e9:.1f} nm, k {k_il}; HfO2 {t_hk*1e9:.1f} nm, k {k_hk}")
print(f"proton density {N*1e-4:.1e} cm^-2 at {d*1e9:.1f} nm from silicon")
print(f"sheet charge: {sheet*100:.4f} uC/cm2")
print(f"shift from SiO2 part {term_il*1e3:.2f} mV, from HfO2 part {term_hk*1e3:.2f} mV")
print(f"flat-band shift, formula: {shift*1e3:.2f} mV")
print(f"Poisson shift, silicon charge zero: {poisson_shifts[0]*1e3:.2f} mV")
print(f"Poisson shift, silicon charge -3 sheets: {poisson_shifts[1]*1e3:.2f} mV")
print("NEGLECTED EFFECTS")
print(f"oxide mass {mass_ratio} m_e, optical k {k_optical}, band offset {offset} eV (rough)")
print(f"shallow level depth, static k: {shallow_depth(k_il):.2f} eV")
print(f"shallow level depth, optical k: {shallow_depth(k_optical):.2f} eV")
print(f"optical-k level above silicon conduction edge: {offset-shallow_depth(k_optical):.2f} eV")
print(f"mean proton spacing: {N**-0.5*1e9:.2f} nm")
print(f"one-proton potential at silicon surface: {potential_silicon(0, 0):.3f} V")
print(f"one-proton potential 1 nm inside silicon: {potential_silicon(0, -1e-9):.3f} V")
print(f"field from sheet: SiO2 {field_il:.3f} MV/cm, HfO2 {field_hk:.3f} MV/cm")
print(f"attempt rate {attempt:.0e} s^-1, holding time {hold_time:.0f} s")
print(f"barrier to stay put: {barrier[300]:.2f} eV at 300 K, {barrier[398]:.2f} eV at 398 K")
print("all tests passed")
```

Running it gives:

```
LEVEL MODEL (round parameters; energies from oxide valence top)
lone-pair centre e_p -0.5 eV, hopping w 0.25 eV, H level e_H 4.0 eV
conduction edge E_c 9.0 eV, Fermi level E_F 5.0 eV
threshold coupling, W = 0: 6.887 eV
threshold coupling, W = -2.0 eV: 7.579 eV
t = 8.0 eV: lowest level -6.573 eV, highest 10.065 eV
   levels in gap 0, net charge +1 e, H-site charge +0.270 e
t = 4.0 eV: lowest level -2.879 eV, highest 6.344 eV
   levels in gap 1, net charge +1 e, H-site charge +0.488 e
t = 1.0 eV: lowest level -1.038 eV, highest 4.213 eV
   levels in gap 1, net charge -1 e, H-site charge -1.000 e
t = 8.0 eV with W = -2.0 eV: highest level 9.389 eV
HARTREE-FOCK/6-31G* MOLECULES
frame A: Si-O 1.64 angstrom, Si-O-Si 144 deg; frame B: 1.80, 130
O-H distance of lowest energy, frame A: 0.978 angstrom
proton binding energy, frame A, O-H 0.98 angstrom: 7.13 eV
energy gained from frame A to frame B: 0.71 eV
neutral, frame A: HOMO -12.18, LUMO 3.46, gap 15.64 eV
protonated, frame A: HOMO -18.09, LUMO -2.81, gap 15.27 eV
protonated, frame B: HOMO -18.18, LUMO -2.85, gap 15.34 eV
O-H 2.50 angstrom, A: HOMO -16.61, LUMO -11.19, gap 5.43 eV
far-field charge: neutral 0.0000 e, protonated 1.0000 e
Mulliken charge on the added H: 0.592 e
SiH4: HOMO -13.21 eV, LUMO 4.56 eV
SiH3 singly filled level: -9.26 eV
GATE STACK (rough typical parameters)
SiO2 0.8 nm, k 3.9; HfO2 2.0 nm, k 20.0
proton density 2.0e+12 cm^-2 at 0.3 nm from silicon
sheet charge: 0.3204 uC/cm2
shift from SiO2 part -46.40 mV, from HfO2 part -36.19 mV
flat-band shift, formula: -82.59 mV
Poisson shift, silicon charge zero: -82.59 mV
Poisson shift, silicon charge -3 sheets: -82.59 mV
NEGLECTED EFFECTS
oxide mass 0.5 m_e, optical k 2.1, band offset 3.1 eV (rough)
shallow level depth, static k: 0.45 eV
shallow level depth, optical k: 1.54 eV
optical-k level above silicon conduction edge: 1.56 eV
mean proton spacing: 7.07 nm
one-proton potential at silicon surface: 0.615 V
one-proton potential 1 nm inside silicon: 0.142 V
field from sheet: SiO2 0.928 MV/cm, HfO2 0.181 MV/cm
attempt rate 1e+13 s^-1, holding time 1000 s
barrier to stay put: 0.95 eV at 300 K, 1.26 eV at 398 K
all tests passed
```
